\section*{Stability criteria for orthorhombic, monoclinic and triclinic crystals}

\subsection*{Premises and conventions}

I take a homogeneous crystal whose reference state carries no stress, and I deform it by a small homogeneous strain. In Voigt notation the strain components are
\begin{equation}
(e_1,\dots,e_6)=(\varepsilon_{xx},\varepsilon_{yy},\varepsilon_{zz},2\varepsilon_{yz},2\varepsilon_{xz},2\varepsilon_{xy}).
\end{equation}
A rigid rotation costs no energy, so the energy density depends on the strain alone. With no stress in the reference state the linear term vanishes, and to second order the change in energy density is
\begin{equation}
u=\tfrac12\sum_{i,j=1}^{6}C_{ij}e_ie_j ,\qquad C_{ij}=C_{ji}.
\label{eq:u}
\end{equation}
The matrix is symmetric because its entries are second derivatives of a smooth energy. I call the crystal stable if $u>0$ for every nonzero strain, that is, if $C$ is positive definite. The criteria below are necessary and sufficient in this sense.

\subsection*{What symmetry leaves of the matrix}

I put the orthorhombic axes along $x,y,z$. Inversion leaves a strain unchanged, so a mirror acts on it like the twofold rotation about the mirror normal. Each orthorhombic point group therefore acts on strains through the twofold rotations about all three axes. The rotation about $z$ reverses $e_4$ and $e_5$; the rotation about $x$ reverses $e_5$ and $e_6$.

The energy must not change under these reversals, so a constant $C_{ij}$ vanishes whenever one of them reverses exactly one of $e_i,e_j$. The rotation about $z$ removes $C_{i4}$ and $C_{i5}$ for $i\le3$, together with $C_{46}$ and $C_{56}$. The rotation about $x$ removes $C_{i6}$ for $i\le3$ and $C_{45}$. Nine constants remain:
\begin{equation}
2u=\sum_{i,j=1}^{3}C_{ij}e_ie_j+C_{44}e_4^2+C_{55}e_5^2+C_{66}e_6^2 .
\label{eq:ortho}
\end{equation}
The normal strains and the three shears can be chosen independently. Hence $u$ is positive definite if and only if $C_{44},C_{55},C_{66}>0$ and the $3\times3$ normal block is positive definite.

\subsection*{The normal block, by completing squares}

I define the leading minors
\begin{equation}
\begin{aligned}
\Delta_1&=C_{11},\qquad \Delta_2=C_{11}C_{22}-C_{12}^2,\\
\Delta_3&=C_{11}C_{22}C_{33}+2C_{12}C_{13}C_{23}\\
&\quad-C_{11}C_{23}^2-C_{22}C_{13}^2-C_{33}C_{12}^2 .
\end{aligned}
\end{equation}
The strain $(1,0,0)$ gives $2u=C_{11}$, so $C_{11}>0$ is necessary. I may then complete the square in $e_1$. The remainder is
\begin{equation}
\frac{\Delta_2}{C_{11}}e_2^2+2\,\frac{C_{11}C_{23}-C_{12}C_{13}}{C_{11}}e_2e_3+\frac{C_{11}C_{33}-C_{13}^2}{C_{11}}e_3^2 .
\end{equation}
Setting $e_3=0$, $e_2=1$ and $e_1=-C_{12}/C_{11}$ makes the first square vanish and leaves $2u=\Delta_2/C_{11}$. So $\Delta_2>0$ is necessary too, and I may complete the square in $e_2$:
\begin{equation}
\begin{aligned}
\sum_{i,j=1}^{3}C_{ij}e_ie_j={}&C_{11}\left(e_1+\frac{C_{12}e_2+C_{13}e_3}{C_{11}}\right)^2\\
&+\frac{\Delta_2}{C_{11}}\left(e_2+\frac{C_{11}C_{23}-C_{12}C_{13}}{\Delta_2}e_3\right)^2+\frac{\Delta_3}{\Delta_2}e_3^2 .
\end{aligned}
\label{eq:squares}
\end{equation}
The last coefficient follows from
\begin{equation}
(C_{11}C_{33}-C_{13}^2)\Delta_2-(C_{11}C_{23}-C_{12}C_{13})^2=C_{11}\Delta_3 .
\end{equation}
The strain
\begin{equation}
e_2=-\frac{C_{11}C_{23}-C_{12}C_{13}}{\Delta_2}e_3,\qquad
e_1=-\frac{C_{12}e_2+C_{13}e_3}{C_{11}}
\label{eq:mode}
\end{equation}
removes both brackets and leaves $2u=(\Delta_3/\Delta_2)e_3^2$. This makes $\Delta_3>0$ necessary.

Conversely, if all three minors are positive, (\ref{eq:squares}) is a sum of squares with positive coefficients. It vanishes only when $e_3=0$, then $e_2=0$, then $e_1=0$. The orthorhombic criterion is therefore
\begin{equation}
\boxed{\;C_{11}>0,\quad C_{11}C_{22}>C_{12}^2,\quad \Delta_3>0,\quad C_{44},C_{55},C_{66}>0\;}
\label{eq:crit}
\end{equation}
Relabelling the axes does not affect positive definiteness. The conditions $C_{22},C_{33}>0$, $C_{11}C_{33}>C_{13}^2$ and $C_{22}C_{33}>C_{23}^2$ thus follow from (\ref{eq:crit}).

\subsection*{Lower symmetry}

For more coupled strains I need the same step at any size. Let $A$ be a positive definite matrix, and border it with a column $b$ and a corner element $a$. For a strain with parts $y$ and $t$,
\begin{equation}
y^TAy+2t\,b^Ty+at^2=(y+tA^{-1}b)^TA(y+tA^{-1}b)+t^2\left(a-b^TA^{-1}b\right).
\label{eq:border}
\end{equation}
The change of variables $y\to y+tA^{-1}b$ has unit determinant, so the determinant of the bordered matrix is $(a-b^TA^{-1}b)\det A$. The bordered matrix is positive definite if and only if the last bracket in (\ref{eq:border}) is positive, hence if and only if its determinant is positive. Starting from a single positive element and adding one row and column at a time, I obtain Sylvester's criterion: a real symmetric matrix is positive definite if and only if all its leading minors are positive.

\emph{Monoclinic, unique axis along $y$.} The one remaining rotation reverses $e_4$ and $e_6$. The matrix splits into a block for $(e_1,e_2,e_3,e_5)$ and a block for $(e_4,e_6)$. With $A$ the $3\times3$ normal block and $b=(C_{15},C_{25},C_{35})^T$, the criterion is
\begin{equation}
\begin{gathered}
\Delta_1,\Delta_2,\Delta_3>0,\qquad C_{55}>b^TA^{-1}b,\\
C_{44}>0,\qquad C_{44}C_{66}>C_{46}^2 .
\end{gathered}
\end{equation}
Since $A^{-1}$ is positive definite, any nonzero $b$ raises the bound on $C_{55}$ above zero. The inequalities (\ref{eq:crit}) remain necessary here but no longer suffice.

\emph{Triclinic.} Inversion imposes nothing on $C$, so all 21 constants may be present. The criterion is that the six leading minors of the full $6\times6$ matrix are positive.

\subsection*{Why the linear inequalities do not suffice}

For the orthorhombic normal block I now consider the linear set
\begin{equation}
\begin{gathered}
C_{ii}>0,\qquad C_{ii}+C_{jj}-2C_{ij}>0\quad(i\ne j),\\
C_{11}+C_{22}+C_{33}+2(C_{12}+C_{13}+C_{23})>0 .
\end{gathered}
\label{eq:linear}
\end{equation}
These are the values of $2u$ for a unit strain along one axis, for strains such as $(1,-1,0)$, and for $(1,1,1)$. Stability implies each of them, so the set is necessary. It tests seven strain directions, whereas stability concerns all of them.

The gap is already visible in one pair. Stability demands
\begin{equation}
|C_{12}|<\sqrt{C_{11}C_{22}}\le\tfrac12(C_{11}+C_{22}),
\end{equation}
where the second relation is an equality only for $C_{11}=C_{22}$. If the two moduli differ, a positive $C_{12}$ between the geometric and the arithmetic mean, with $C_{13}=C_{23}=0$ and $C_{33}>0$, passes (\ref{eq:linear}) and violates $\Delta_2>0$.

To find the full window for $C_{12}$ with the other constants fixed, I rewrite the cubic condition as
\begin{equation}
C_{33}\Delta_3=(C_{11}C_{33}-C_{13}^2)(C_{22}C_{33}-C_{23}^2)-(C_{33}C_{12}-C_{13}C_{23})^2 .
\end{equation}
Let $C_{33}$ and both brackets in the first product be positive. Taking the axes in the order 3, 1, 2, Sylvester's criterion then reduces to $\Delta_3>0$, which means $C_{12}^-<C_{12}<C_{12}^+$ with
\begin{equation}
C_{12}^{\pm}=\frac{C_{13}C_{23}\pm\sqrt{(C_{11}C_{33}-C_{13}^2)(C_{22}C_{33}-C_{23}^2)}}{C_{33}} .
\label{eq:window}
\end{equation}

\subsection*{Numerical illustration: a model for black phosphorus}

I represent black phosphorus by an unstressed orthorhombic model crystal. All its stiffnesses are assumed, so the verdict concerns this model. In GPa I set $C_{11}=$ 180, $C_{22}=$ 40, $C_{33}=$ 60, $C_{12}=$ 80, $C_{13}=$ 5, $C_{23}=$ 25, $C_{44}=$ 20, $C_{55}=$ 10 and $C_{66}=$ 60.

The linear set is satisfied. The pair combinations for 12, 13 and 23 are 60.0, 230 and 50.0 GPa, and the sum is 500 GPa. The three $2\times2$ minors are positive as well: 800, 1.08 × 10⁴ and 1780 GPa$^2$ in the same order. The cubic condition nevertheless fails:

\begin{center}
$\Delta_3=$ −4.55 × 10⁴ GPa$^3$.
\end{center}

The model crystal is unstable. The lowest eigenvalue of its normal block is −3.19 GPa, which confirms the sign.

Equation (\ref{eq:mode}) supplies the strain that exposes the instability: $e_1/e_3=$ 2.25 and $e_2/e_3=$ −5.12. For $e_3=$ 0.0001 the energy density changes by −284 J/m$^3$, so the deformation releases energy.

With the other constants held fixed, (\ref{eq:window}) allows $C_{12}$ from −70.8 to 75.0 GPa. The linear set would admit the range from −170 to 110 GPa. The chosen $C_{12}$ lies above the upper stability limit and inside the linear range, which makes this model an explicit counterexample to the sufficiency of (\ref{eq:linear}).